# Allan Variance of 1/f Noise and the Limits of Averaging: verification in Python

```python
"""
Result under test: noise with one-sided spectrum S(f) = A/f has Allan variance
    sigma^2(tau) = (1/2) <(mean2 - mean1)^2> = 2 A ln 2   for every tau,
where mean1, mean2 are averages over adjacent intervals of length tau.
Example: gate-referred voltage noise of a silicon transistor whose oxide traps
have correlation time T = tau0 exp(z/lam) at depth z, which gives
    A = q^2 kT lam Nt / (W L Cox^2).
Nt: traps per volume and energy; W, L: gate width and length;
Cox: oxide capacitance per area; lam: tunnelling attenuation length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, trapezoid
from scipy.linalg import expm

rng = np.random.default_rng(12345)
LN2 = np.log(2.0)


def check(value, expected, rel):
    assert abs(value - expected) <= rel * abs(expected), (value, expected)


def integrate_periods(fun, start, periods=200):
    """Integral from start (< pi) to periods*pi, one half-wave at a time."""
    edges = np.concatenate(([start], np.pi * np.arange(1, periods + 1)))
    return sum(quad(fun, a, b, epsabs=1e-13)[0]
               for a, b in zip(edges[:-1], edges[1:]))


# ---- Filter of the Allan difference, from its time window ----
for f_tau in (0.13, 0.5, 1.37, 2.8):
    w = 2 * np.pi * f_tau
    parts = []
    for wave in (np.cos, np.sin):
        first = quad(lambda t: wave(w * t), 0, 1)[0]
        second = quad(lambda t: wave(w * t), 1, 2)[0]
        parts.append((second - first) / np.sqrt(2))
    x = np.pi * f_tau
    check(parts[0]**2 + parts[1]**2, 2 * np.sin(x)**4 / x**2, 1e-8)

# ---- The integral that gives ln 2, and its reduction ----
integral = integrate_periods(lambda x: np.sin(x)**4 / x**3, 1e-9)
check(integral, LN2, 3e-6)  # the omitted tail is below 2e-6
step = 1e-3
for x in (0.4, 1.1, 2.3):
    second_derivative = (np.sin(x + step)**4 - 2 * np.sin(x)**4
                         + np.sin(x - step)**4) / step**2
    check(second_derivative, 2 * (np.cos(2*x) - np.cos(4*x)), 1e-4)
eps = 0.05
cos2 = quad(lambda x: 1 / x, eps, np.inf, weight='cos', wvar=2)[0]
cos4 = quad(lambda x: 1 / x, eps, np.inf, weight='cos', wvar=4)[0]
check(cos2 - cos4, quad(lambda u: np.cos(u) / u, 2*eps, 4*eps)[0], 1e-6)
check(quad(lambda u: np.cos(u) / u, 2e-4, 4e-4)[0], LN2, 1e-6)

# ---- Finite band: the missing part obeys its bound ----
for x_low, x_high in ((0.1, 20.0), (0.3, 8.0)):
    inside = quad(lambda x: np.sin(x)**4 / x**3, x_low, x_high, limit=200)[0]
    assert 0 < LN2 - inside <= x_low**2 / 2 + 1 / (2 * x_high**2)

# ---- White noise integral and variance of one average ----
white_integral = integrate_periods(lambda x: np.sin(x)**4 / x**2, 1e-9)
white_integral += 3 / (8 * 200 * np.pi)  # mean value of the omitted tail
check(white_integral, np.pi / 4, 1e-5)


def mean_variance_over_A(f_low_tau):
    return 1.5 - np.euler_gamma - np.log(2 * np.pi * f_low_tau)


for x_low in (1e-3, 1e-2):
    direct = integrate_periods(lambda x: np.sin(x)**2 / x**3, x_low)
    check(direct, mean_variance_over_A(x_low / np.pi), 1e-4)


# ---- Synthetic series, averaged as the definition says ----
def allan_variance(series, m):
    total = np.concatenate(([0.0], np.cumsum(series)))
    means = (total[m:] - total[:-m]) / m
    return 0.5 * np.mean((means[m:] - means[:-m])**2)


samples, runs = 2**18, 40
windows = (16, 64, 256, 1024)
freq = np.fft.rfftfreq(samples, 1.0)
flicker_spectrum = np.zeros_like(freq)
flicker_spectrum[1:] = 1 / freq[1:]
flicker_sim = np.zeros(len(windows))
white_sim = np.zeros(len(windows))
for _ in range(runs):
    gauss = (rng.standard_normal(freq.size)
             + 1j * rng.standard_normal(freq.size)) / np.sqrt(2)
    series = np.fft.irfft(gauss * np.sqrt(flicker_spectrum * samples / 2),
                          samples)
    white_series = rng.standard_normal(samples) * np.sqrt(0.5)
    flicker_sim += [allan_variance(series, m) / runs for m in windows]
    white_sim += [allan_variance(white_series, m) / runs for m in windows]
for m, flicker_value, white_value in zip(windows, flicker_sim, white_sim):
    check(flicker_value, 2 * LN2, 0.06)       # sampling scatter
    check(white_value, 1 / (2 * m), 0.06)     # unit one-sided white spectrum
check(allan_variance(0.3 * np.arange(1000.0), 50), (0.3 * 50)**2 / 2, 1e-9)

# ---- One two-state trap: covariance and spectrum ----
capture, emission = 0.7, 1.9
rates = np.array([[-capture, emission], [capture, -emission]])
filled = capture / (capture + emission)
for t in (0.2, 1.0):
    covariance = filled * expm(rates * t)[1, 1] - filled**2
    check(covariance, filled * (1 - filled)
          * np.exp(-(capture + emission) * t), 1e-9)
T_test, w = 0.8, 2.5
spectrum = 4 * quad(lambda t: np.exp(-t / T_test), 0, np.inf,
                    weight='cos', wvar=w)[0]
check(spectrum, 4 * T_test / (1 + (w * T_test)**2), 1e-6)


def average_variance(u):
    """Variance of an average over u correlation times, unit variance."""
    u = np.asarray(u, dtype=float)
    safe = np.maximum(u, 1e-3)
    closed = 2 * (safe + np.expm1(-safe)) / safe**2
    return np.where(u < 1e-3, 1 - u/3 + u**2/12 - u**3/60, closed)


def trap_allan(u):
    return 2 * (average_variance(u) - average_variance(2 * u))


for u in (0.7, 5.0):
    same = 2 * dblquad(lambda r, s: np.exp(-u * (s - r)), 0, 1,
                       lambda s: 0.0, lambda s: s)[0]
    adjacent = dblquad(lambda r, s: np.exp(-u * (s - r)), 1, 2,
                       lambda s: 0.0, lambda s: 1.0)[0]
    check(float(average_variance(u)), same, 1e-7)
    check(float(trap_allan(u)), same - adjacent, 1e-7)

# ---- Sum over traps: spectrum 1/f, energy integral, Allan variance ----
log_u = np.linspace(-25, 25, 50001)
f_test = 2.0
T_grid = np.exp(log_u)
lorentz_sum = trapezoid(4 * T_grid / (1 + (2*np.pi*f_test*T_grid)**2), log_u)
check(lorentz_sum, 1 / f_test, 1e-6)
energy = np.linspace(-40, 40, 8001)
occupied = 1 / (1 + np.exp(energy))
check(trapezoid(occupied * (1 - occupied), energy), 1.0, 1e-6)
check(trapezoid((occupied * (1 - occupied))**2, energy), 1 / 6, 1e-6)
h_grid = trap_allan(np.exp(log_u))
check(trapezoid(h_grid, log_u), 2 * LN2, 1e-6)
h_squared = trapezoid(h_grid**2, log_u)


def relative_spread(traps_per_efold):
    """Device-to-device spread of the Allan variance, random equal-step traps."""
    return np.sqrt(traps_per_efold * h_squared / 6) / (
        traps_per_efold * 2 * LN2)


density, devices = 10.0, 1000
counts = rng.poisson(density * 16 * 20, devices)
owner = np.repeat(np.arange(devices), counts)
p = 1 / (1 + np.exp(rng.uniform(-8, 8, owner.size)))
contribution = p * (1 - p) * trap_allan(
    np.exp(rng.uniform(-10, 10, owner.size)))
per_device = np.bincount(owner, weights=contribution, minlength=devices)
check(per_device.mean(), density * 2 * LN2, 0.03)
check(per_device.std() / per_device.mean(), relative_spread(density), 0.12)

# ---- Worked example: round, roughly typical parameters ----
q, k_B, eps0 = const.e, const.k, const.epsilon_0
temperature = 300.0
width, length, t_ox = 100e-6, 10e-6, 10e-9
trap_density_cm = 1e17                  # per cm^3 and eV
lam, tau0 = 0.1e-9, 1e-10
mobility = 400e-4
overdrive, drain_voltage = 0.2, 0.02
eps_ox = 3.9 * eps0
C_ox = eps_ox / t_ox
area = width * length
trap_density = trap_density_cm * 1e6 / q
kT = k_B * temperature
A = q**2 * kT * lam * trap_density / (area * C_ox**2)
allan_flicker = 2 * A * LN2

# Same Allan variance from the traps one depth at a time
z = np.linspace(0, t_ox, 20001)
volts_per_electron = q / (area * C_ox)


def allan_from_depths(tau, weight):
    h = trap_allan(tau / (tau0 * np.exp(z / lam)))
    return (volts_per_electron**2 * area * trap_density * kT
            * trapezoid(weight * h, z))


depth_weight = (1 - z / t_ox)**2
for tau in (1e-2, 1.0, 1e4):
    check(allan_from_depths(tau, np.ones_like(z)), allan_flicker, 1e-4)
    typical_depth = lam * np.log(tau / tau0)
    check(allan_from_depths(tau, depth_weight) / allan_flicker,
          (1 - typical_depth / t_ox)**2, 0.03)

# White channel noise referred to the gate; strong-inversion formulas,
# which are only approximate at this overdrive
gm = mobility * C_ox * width / length * drain_voltage
channel_conductance = (mobility * C_ox * width / length
                       * (overdrive - drain_voltage / 2))
S_white = 4 * kT * channel_conductance / gm**2
tau_white = S_white / (2 * allan_flicker)

# Slow threshold drift with temperature
threshold_slope = 1e-3                  # V/K, magnitude
temperature_drift = 1e-3 / 3600         # K/s
drift = threshold_slope * temperature_drift
tau_drift = np.sqrt(2 * allan_flicker) / drift

# Mobility change caused by trapped charge
scattering = 1e4                        # V s/C


def drain_current(v_over, charge):
    mu = mobility / (1 + scattering * mobility * charge)
    return (mu * C_ox * width / length * drain_voltage
            * (v_over - drain_voltage / 2 - charge / C_ox))


current_over_gm = overdrive - drain_voltage / 2
mobility_factor = (1 + scattering * mobility * C_ox * current_over_gm)**2
dQ, dV = 1e-7, 1e-4
slope_Q = (drain_current(overdrive, dQ)
           - drain_current(overdrive, -dQ)) / (2 * dQ)
slope_V = (drain_current(overdrive + dV, 0)
           - drain_current(overdrive - dV, 0)) / (2 * dV)
check((C_ox * slope_Q / slope_V)**2, mobility_factor, 1e-5)

# Oxide field, with depletion charge, and passage through the whole oxide
doping, n_intrinsic = 1e23, 1e16        # per m^3
band_bending = 2 * kT / q * np.log(doping / n_intrinsic)
depletion_charge = np.sqrt(2 * 11.7 * eps0 * q * doping * band_bending)
oxide_field = (depletion_charge + C_ox * overdrive) / eps_ox
traps_per_efold = trap_density * area * kT * lam
f_low = 1e-8

micro = 1e6
print(f"Integral of sin^4 x/x^3: {integral:.6f}; ln 2: {LN2:.6f}")
for m, a, b in zip(windows, flicker_sim, white_sim):
    print(f"Simulated, {m} samples: 1/f {a:.3f} A, white {b:.3e} S_w")
print(f"Expected for continuous 1/f: 2 ln 2 = {2*LN2:.4f} A")
print(f"Temperature: {temperature:.0f} K")
print(f"Gate width, length: {width*1e6:.0f}, {length*1e6:.0f} um")
print(f"Oxide thickness: {t_ox*1e9:.0f} nm")
print(f"Trap density: {trap_density_cm:.0e} cm^-3 eV^-1")
print(f"Attenuation length: {lam*1e9:.2f} nm; tau0: {tau0:.0e} s")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Overdrive, drain voltage: {overdrive:.2f}, {drain_voltage:.2f} V")
print(f"Oxide capacitance: {C_ox*1e2:.4f} uF/cm2")
print(f"A: {A*micro**2:.4f} uV^2")
print(f"Allan variance 2 A ln 2: {allan_flicker*micro**2:.4f} uV^2")
print(f"Allan deviation: {np.sqrt(allan_flicker)*micro:.4f} uV")
print(f"Transconductance: {gm*1e6:.2f} uS")
print(f"Channel conductance: {channel_conductance*1e6:.1f} uS")
print(f"White gate noise S_w: {S_white*micro**2:.3e} uV^2/Hz")
print(f"Corner frequency A/S_w: {A/S_white:.1f} Hz")
print(f"White part equals 1/f part at: {tau_white*1e3:.2f} ms")
print(f"Threshold slope: {threshold_slope*1e3:.1f} mV/K")
print(f"Temperature drift: {temperature_drift*3600*1e3:.1f} mK/h")
print(f"Threshold voltage drift: {drift*3600*micro:.2f} uV/h")
print(f"Drift part equals 1/f part at: {tau_drift:.0f} s")
print("Allan deviations in uV: tau(s), white, 1/f, drift, total")
for tau in (1e-4, 1e-2, 1.0, 100.0, 1e3, 1e4):
    parts = np.array([S_white / (2*tau), allan_flicker, (drift*tau)**2 / 2])
    row = np.sqrt(np.append(parts, parts.sum())) * micro
    print(f"  {tau:.0e} " + " ".join(f"{value:.3g}" for value in row))
print(f"Low cutoff assumed for one average: {f_low:.0e} Hz")
for tau in (1.0, 1e3):
    rms = np.sqrt(A * mean_variance_over_A(f_low * tau)) * micro
    print(f"  rms of one average, tau {tau:.0f} s: {rms:.3f} uV")
print("Depth weighting: variance relative to 2 A ln 2")
for tau in (1e-2, 1.0, 100.0, 1e4):
    ratio = allan_from_depths(tau, depth_weight) / allan_flicker
    print(f"  tau {tau:.0e} s: {ratio:.3f}")
print(f"Typical trap depth at 1 s: {lam*np.log(1/tau0)*1e9:.2f} nm")
print(f"Scattering coefficient: {scattering:.0e} V s/C")
print(f"Mobility effect, variance factor: {mobility_factor:.3f}")
print(f"Effective traps per e-fold of T: {traps_per_efold:.1f}")
print(f"Device spread of variance: {100*relative_spread(traps_per_efold):.2f} %")
hot = np.sqrt(allan_flicker * 400 / temperature) * micro
print(f"Allan deviation at 400 K: {hot:.3f} uV")
print(f"Doping: {doping*1e-6:.0e} cm^-3; n_i: {n_intrinsic*1e-6:.0e} cm^-3")
print(f"Oxide field: {oxide_field*1e-8:.3f} MV/cm")
print(f"Tunnelling factor, full oxide: {np.exp(-t_ox/lam):.1e}")
print("PASS")
```

Running it gives:

```
Integral of sin^4 x/x^3: 0.693147; ln 2: 0.693147
Simulated, 16 samples: 1/f 1.391 A, white 3.120e-02 S_w
Simulated, 64 samples: 1/f 1.389 A, white 7.800e-03 S_w
Simulated, 256 samples: 1/f 1.399 A, white 1.960e-03 S_w
Simulated, 1024 samples: 1/f 1.384 A, white 4.877e-04 S_w
Expected for continuous 1/f: 2 ln 2 = 1.3863 A
Temperature: 300 K
Gate width, length: 100, 10 um
Oxide thickness: 10 nm
Trap density: 1e+17 cm^-3 eV^-1
Attenuation length: 0.10 nm; tau0: 1e-10 s
Mobility: 400 cm2/Vs
Overdrive, drain voltage: 0.20, 0.02 V
Oxide capacitance: 0.3453 uF/cm2
A: 0.5565 uV^2
Allan variance 2 A ln 2: 0.7715 uV^2
Allan deviation: 0.8784 uV
Transconductance: 27.63 uS
Channel conductance: 262.4 uS
White gate noise S_w: 5.698e-03 uV^2/Hz
Corner frequency A/S_w: 97.7 Hz
White part equals 1/f part at: 3.69 ms
Threshold slope: 1.0 mV/K
Temperature drift: 1.0 mK/h
Threshold voltage drift: 1.00 uV/h
Drift part equals 1/f part at: 4472 s
Allan deviations in uV: tau(s), white, 1/f, drift, total
  1e-04 5.34 0.878 1.96e-08 5.41
  1e-02 0.534 0.878 1.96e-06 1.03
  1e+00 0.0534 0.878 0.000196 0.88
  1e+02 0.00534 0.878 0.0196 0.879
  1e+03 0.00169 0.878 0.196 0.9
  1e+04 0.000534 0.878 1.96 2.15
Low cutoff assumed for one average: 1e-08 Hz
  rms of one average, tau 1 s: 3.121 uV
  rms of one average, tau 1000 s: 2.429 uV
Depth weighting: variance relative to 2 A ln 2
  tau 1e-02 s: 0.675
  tau 1e+00 s: 0.602
  tau 1e+02 s: 0.532
  tau 1e+04 s: 0.467
Typical trap depth at 1 s: 2.30 nm
Scattering coefficient: 1e+04 V s/C
Mobility effect, variance factor: 1.594
Effective traps per e-fold of T: 258.5
Device spread of variance: 1.08 %
Allan deviation at 400 K: 1.014 uV
Doping: 1e+17 cm^-3; n_i: 1e+10 cm^-3
Oxide field: 0.682 MV/cm
Tunnelling factor, full oxide: 3.7e-44
PASS
```
